# Memory Window of a Ferroelectric-Gated Monolayer and Its Reversal by Trapped Charge: verification in Python

```python
"""Memory window of a ferroelectric-gated monolayer transistor.

Result under test: W = V_th(up sweep) - V_th(down sweep) = 2*Ec*t for a
saturated loop, a channel with both carriers, and no sweep-dependent traps.
Equal trapped charges +-q*N at the ferroelectric surface, opposing the
polarization, close the window at q*N = Pr and reverse it beyond that.
Ec: field where D = eps*E + P vanishes; Pr: remanent polarization;
t: film thickness; eps: background permittivity; N: trapped sheet density.
Units: MV/cm, uC/cm2, nm, V, eV; sheet densities in 1e12 cm^-2.
Fields are positive from gate to channel. W separates electron
thresholds; W > 0 is counterclockwise for the electron current only, since
holes can also conduct in the erased state.
The simulation follows switching elements and solves the channel charge;
the formulas use only the two branches of the saturated loop.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.stats import norm

# Rough, round parameters: monolayer WSe2 under P(VDF-TrFE)
Ec, Pr, eps_rel, thickness = 0.5, 7.0, 10.0, 200.0
spread, gap_nm, band_gap = 0.10, 0.30, 1.8
mass, n_threshold, write_voltage = 0.4, 0.1, 30.0
breakdown_field, tunnel_barrier = 4.0, 1.5
sweep_steps = 200

EPS0 = sc.epsilon_0 * 1e10          # uC/cm2 per MV/cm
EPS = eps_rel * EPS0
Q = sc.e * 1e18                     # uC/cm2 per 1e12 cm^-2
VOLT = 0.1                          # V per (MV/cm * nm)
# Density of states per spin-valley component, in 1e12 cm^-2 eV^-1
DOS = mass * sc.m_e * sc.e / (2 * math.pi * sc.hbar**2) * 1e-16
# Places the zero of D, rather than the zero of P, at Ec
QUANTILE = float(norm.ppf(0.5 * (1 - EPS * Ec / Pr)))


def switching_cdf(field, width):
    """Fraction of elements whose switching field lies below field."""
    centre = Ec - width * QUANTILE
    return 0.5 * (1 + math.erf((field - centre) / (width * math.sqrt(2))))


def softplus(x):
    return x + math.log1p(math.exp(-x)) if x > 0 else math.log1p(math.exp(x))


def simulate(vmax=write_voltage, electrons=0.0, positives=0.0, width=spread,
             holes=True, channel_traps=False, temperature=300.0,
             film=thickness):
    """Cycle the gate; trap charges are set at each write, then frozen."""
    kt = sc.k * temperature / sc.e

    def electron_density(psi):
        return 4 * DOS * kt * softplus((psi - band_gap / 2) / kt)

    def hole_density(psi):
        if not holes:
            return 0.0
        return 2 * DOS * kt * softplus((-psi - band_gap / 2) / kt)

    psi_threshold = brentq(
        lambda x: electron_density(x) - n_threshold, 0, band_gap)

    def polarization(field, state):
        lower = abs(field)
        f_low = switching_cdf(lower, width)
        total = f_low if field >= 0 else -f_low
        for edge, sign in state:
            if edge > lower:
                f_edge = switching_cdf(edge, width)
                total += sign * (f_edge - f_low)
                lower, f_low = edge, f_edge
        return Pr * total

    def new_state(field, state):
        sign = 1 if field >= 0 else -1
        rest = [part for part in state if part[0] > abs(field)]
        if rest and rest[0][1] == sign:
            return rest
        return [(abs(field), sign)] + rest

    def film_field(voltage, psi, sigma):
        net = Q * (electron_density(psi) - hole_density(psi))
        d_gap = net - sigma if channel_traps else net
        drop = VOLT * gap_nm * d_gap / EPS0
        return (voltage - psi - drop) / (VOLT * film), net

    def solve(voltage, sigma, state):
        def residual(psi):
            field, net = film_field(voltage, psi, sigma)
            return EPS * field + polarization(field, state) - net + sigma
        return brentq(residual, -3.0 if holes else -80.0, 3.0)

    state = []
    psi = solve(vmax, 0.0, state)
    field, net = film_field(vmax, psi, 0.0)
    state = new_state(field, state)
    result = {"write_field": field, "write_density": net / Q,
              "write_drop": VOLT * gap_nm * net / EPS0,
              "write_filling": psi - band_gap / 2}
    step = 2 * vmax / sweep_steps
    grid = np.linspace(-vmax, vmax, sweep_steps + 1)
    for name, direction, sigma in (("down", -1, -Q * electrons),
                                   ("up", 1, Q * positives)):
        previous_psi, threshold = None, None
        for voltage in (direction * grid).tolist():
            psi = solve(voltage, sigma, state)
            if previous_psi is not None and threshold is None:
                if (previous_psi - psi_threshold) * (psi - psi_threshold) <= 0:
                    threshold = brentq(
                        lambda v: solve(v, sigma, state) - psi_threshold,
                        voltage - 2 * direction * step, voltage)
            field, net = film_field(voltage, psi, sigma)
            state = new_state(field, state)
            if abs(voltage) < step / 4:
                result["n0_" + name] = electron_density(psi)
                result["field0_" + name] = field
            previous_psi = psi
        assert threshold is not None, "no threshold inside the sweep"
        result["vth_" + name] = threshold
    result["window"] = result["vth_up"] - result["vth_down"]
    return result


def branch_up(displacement, width=spread):
    """Field on the saturated ascending branch at given displacement."""
    return brentq(lambda e: EPS * e + Pr * (2 * switching_cdf(e, width) - 1)
                  - displacement, -20, 20)


def branch_down(displacement, width=spread):
    return -branch_up(-displacement, width)


def formula(electrons=0.0, positives=0.0):
    return VOLT * thickness * (
        branch_up(Q * (n_threshold - positives))
        - branch_down(Q * (n_threshold + electrons)))


ideal_window = 2 * VOLT * Ec * thickness
density_pr = Pr / Q
density_linear = EPS * Ec / Q
density_one_sided = (Pr + EPS * Ec) / Q - n_threshold
density_plateau = (Pr - EPS * Ec) / Q

# Ideal window, direction and thickness scaling
ideal = simulate()
assert abs(ideal["window"] - ideal_window) < 0.02
assert ideal["n0_down"] > 100 * ideal["n0_up"]
thin = simulate(vmax=20.0, film=thickness / 2)
assert abs(thin["window"] - ideal_window / 2) < 0.02

# Symmetric trapping, including closure and reversal
symmetric = []
for fraction in (0.5, 0.9, 1.0, 1.05):
    density = fraction * density_pr
    run = simulate(electrons=density, positives=density)
    assert abs(run["window"] - formula(density, density)) < 0.02
    assert density < ideal["write_density"]
    symmetric.append((fraction, density, run))
assert symmetric[1][2]["window"] > 0
assert abs(symmetric[2][2]["window"]) < 0.02
reversed_run = symmetric[3][2]
assert reversed_run["window"] < 0
assert reversed_run["n0_up"] > 100 * reversed_run["n0_down"]

# Nearly square loop: plateau followed by a linear fall
square = []
for fraction in (0.5, 0.97, 1.03):
    density = fraction * density_pr
    run = simulate(electrons=density, positives=density, width=0.002)
    expected = 2 * VOLT * thickness * min(Ec, (Pr - Q * density) / EPS)
    assert abs(run["window"] - expected) < 0.15   # finite loop sharpness
    square.append((fraction, run["window"], expected))

# Electron trapping only, with release at the negative write
one_sided = simulate(electrons=density_one_sided)
assert density_one_sided < ideal["write_density"]
assert abs(one_sided["window"]) < 0.05
assert abs(one_sided["window"] - formula(density_one_sided)) < 0.02

# The linear-capacitor estimate predicts closure at this density
linear_case = simulate(electrons=density_linear, positives=density_linear)
assert linear_case["window"] > 0.9 * ideal_window

# Traps beyond the gap add a linear threshold shift
beyond_density = 10.0
surface = simulate(electrons=beyond_density, positives=beyond_density)
beyond = simulate(electrons=beyond_density, positives=beyond_density,
                  channel_traps=True)
extra_shift = 2 * VOLT * gap_nm * Q * beyond_density / EPS0
assert abs(surface["window"] - beyond["window"] - extra_shift) < 0.02

# A channel without holes cannot reach negative displacement
unipolar_density = 20.0
unipolar = simulate(holes=False)
unipolar_trapped = simulate(holes=False, electrons=unipolar_density)
ambipolar_trapped = simulate(electrons=unipolar_density)
for density, run in ((0.0, unipolar), (unipolar_density, unipolar_trapped)):
    expected = VOLT * thickness * (
        -Ec + Q * n_threshold / EPS
        - branch_down(Q * (n_threshold + density)))
    assert abs(run["window"] - expected) < 0.02
unipolar_bound = VOLT * thickness * Q * n_threshold / EPS
assert 0 < unipolar["window"] <= unipolar_bound + 0.01
assert unipolar_trapped["window"] < 0 < ambipolar_trapped["window"]

# Sizes of other neglected effects
low_write = simulate(vmax=12.0)
mid_write = simulate(vmax=16.0)
assert low_write["window"] < mid_write["window"] < ideal_window
warm = simulate(temperature=350.0)
assert abs(warm["window"] - ideal["window"]) < 0.02
field_si = ideal["write_field"] * 1e8
barrier_si = tunnel_barrier * sc.e
exponent = (4 * math.sqrt(2 * sc.m_e) * barrier_si**1.5
            / (3 * sc.e * sc.hbar * field_si))
tunnel_current = (sc.e**3 * field_si**2 / (8 * math.pi * sc.h * barrier_si)
                  * math.exp(-exponent) * 1e-4)
assert tunnel_current * 1e6 < 1e-3 * Pr
assert ideal["write_field"] < breakdown_field

print(f"Coercive field {Ec:.2f} MV/cm; film {thickness:.0f} nm")
print(f"Remanent polarization {Pr:.1f} uC/cm2; permittivity {eps_rel:.0f}")
print(f"Switching-field spread {spread:.2f} MV/cm; gap {gap_nm:.2f} nm")
print(f"Band gap {band_gap:.1f} eV; mass {mass:.1f} m0; T 300 K")
print(f"Readout density {n_threshold:.1f}e12 cm^-2")
print(f"Write voltage +/-{write_voltage:.0f} V")
print(f"Ideal window 2*Ec*t: {ideal_window:.2f} V")
print(f"Simulated ideal window: {ideal['window']:.2f} V")
print(f"Threshold up {ideal['vth_up']:.2f} V, down {ideal['vth_down']:.2f} V")
print(f"Window at {thickness/2:.0f} nm, +/-20 V write: {thin['window']:.2f} V")
print(f"Ideal n at 0 V, down sweep: {ideal['n0_down']:.1f}e12 cm^-2")
print(f"Ideal n at 0 V, up sweep: {ideal['n0_up']*1e12:.1e} cm^-2")
print(f"Pr/q, symmetric closure: {density_pr:.1f}e12 cm^-2")
print(f"Square-loop plateau ends at: {density_plateau:.1f}e12 cm^-2")
print(f"Background charge eps*Ec: {EPS*Ec:.3f} uC/cm2")
print("Symmetric traps: qN/Pr, N (1e12 cm^-2), window (V)")
for fraction, density, run in symmetric:
    print(f"  {fraction:.2f}  {density:.1f}  {round(run['window'], 2)+0.0:.2f}")
print(f"Reversed n at 0 V, up: {reversed_run['n0_up']:.2f}e12 cm^-2")
print(f"Reversed n at 0 V, down: {reversed_run['n0_down']*1e12:.1e} cm^-2")
print("Near-square loop: qN/Pr, simulated W (V), formula W (V)")
for fraction, found, expected in square:
    print(f"  {fraction:.2f}  {found:.2f}  {expected:.2f}")
print(f"Electron-only closure density: {density_one_sided:.1f}e12 cm^-2")
print(f"Simulated window there: {one_sided['window']:.3f} V")
print(f"Linear-estimate closure density: {density_linear:.2f}e12 cm^-2")
print(f"Actual simulated window there: {linear_case['window']:.2f} V")
print(f"Surface traps {beyond_density:.0f}e12 cm^-2: {surface['window']:.2f} V")
print(f"Same traps in channel plane: {beyond['window']:.2f} V")
print(f"Extra loss across gap: {extra_shift:.2f} V")
print(f"No holes, no traps: window {unipolar['window']:.2f} V")
print(f"No-hole estimate q*n_th*t/eps: {unipolar_bound:.2f} V")
print(f"Electron-only traps for next two: {unipolar_density:.0f}e12 cm^-2")
print(f"  without holes: window {unipolar_trapped['window']:.2f} V")
print(f"  with holes: window {ambipolar_trapped['window']:.2f} V")
print(f"Window for +/-12 V write, film initially unpoled: {low_write['window']:.2f} V")
print(f"Window for +/-16 V write, film initially unpoled: {mid_write['window']:.2f} V")
print(f"Write electron density: {ideal['write_density']:.1f}e12 cm^-2")
print(f"Write gap drop: {ideal['write_drop']:.2f} V")
print(f"Fermi level above band edge: {ideal['write_filling']:.3f} eV")
print(f"Write film field: {ideal['write_field']:.2f} MV/cm")
print(f"Rough breakdown field assumed: {breakdown_field:.1f} MV/cm")
print(f"Film field at 0 V after + write: {ideal['field0_down']:.3f} MV/cm")
print(f"350 K channel-only change: {abs(warm['window']-ideal['window']):.4f} V")
print(f"10% change in Ec changes window by {0.1*ideal_window:.1f} V")
print(f"Assumed tunnel barrier: {tunnel_barrier:.1f} eV")
print(f"Film tunnelling current for free-electron mass: {tunnel_current:.1e} A/cm2")
print("verified")
```

It prints:

```
Coercive field 0.50 MV/cm; film 200 nm
Remanent polarization 7.0 uC/cm2; permittivity 10
Switching-field spread 0.10 MV/cm; gap 0.30 nm
Band gap 1.8 eV; mass 0.4 m0; T 300 K
Readout density 0.1e12 cm^-2
Write voltage +/-30 V
Ideal window 2*Ec*t: 20.00 V
Simulated ideal window: 20.00 V
Threshold up 10.80 V, down -9.20 V
Window at 100 nm, +/-20 V write: 10.00 V
Ideal n at 0 V, down sweep: 42.7e12 cm^-2
Ideal n at 0 V, up sweep: 2.5e-22 cm^-2
Pr/q, symmetric closure: 43.7e12 cm^-2
Square-loop plateau ends at: 40.9e12 cm^-2
Background charge eps*Ec: 0.443 uC/cm2
Symmetric traps: qN/Pr, N (1e12 cm^-2), window (V)
  0.50  21.8  17.26
  0.90  39.3  12.78
  1.00  43.7  0.00
  1.05  45.9  -15.81
Reversed n at 0 V, up: 1.92e12 cm^-2
Reversed n at 0 V, down: 9.0e-18 cm^-2
Near-square loop: qN/Pr, simulated W (V), formula W (V)
  0.50  19.94  20.00
  0.97  9.49  9.49
  1.03  -9.49  -9.49
Electron-only closure density: 46.4e12 cm^-2
Simulated window there: 0.006 V
Linear-estimate closure density: 2.76e12 cm^-2
Actual simulated window there: 19.69 V
Surface traps 10e12 cm^-2: 18.84 V
Same traps in channel plane: 17.75 V
Extra loss across gap: 1.09 V
No holes, no traps: window 0.36 V
No-hole estimate q*n_th*t/eps: 0.36 V
Electron-only traps for next two: 20e12 cm^-2
  without holes: window -0.88 V
  with holes: window 18.77 V
Window for +/-12 V write, film initially unpoled: 16.80 V
Window for +/-16 V write, film initially unpoled: 19.43 V
Write electron density: 50.9e12 cm^-2
Write gap drop: 2.76 V
Fermi level above band edge: 0.152 eV
Write film field: 1.31 MV/cm
Rough breakdown field assumed: 4.0 MV/cm
Film field at 0 V after + write: -0.167 MV/cm
350 K channel-only change: 0.0000 V
10% change in Ec changes window by 2.0 V
Assumed tunnel barrier: 1.5 eV
Film tunnelling current for free-electron mass: 4.1e-36 A/cm2
verified
```
